# Vacuum thickness and the energy of charged defects in oxide slabs: a numerical check

```python
"""Charged defect in a periodic oxide slab with a uniform neutralizing background.

Result under test: at fixed lateral area A the uncorrected energy grows as
    q^2 L / (24 eps0 A),   L = slab thickness + vacuum thickness,
whatever the permittivity and defect depth, if the charge stays in the slab.
Cells enlarged in all directions instead approach the isolated-defect energy.
Main units: nm, eV, V; charge in units of e. The Hartree slab uses atomic units.
K = e/eps0 in V nm. Model charge: a Gaussian of standard deviation WIDTH.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

K = constants.e / constants.epsilon_0 * 1e9
BOHR = constants.value("Bohr radius") * 1e9
HARTREE = constants.value("Hartree energy in eV")

# Rough MgO-like values; WIDTH is a chosen model parameter.
SIDE, THICK, EPS, EPS_ELECTRONIC = 1.26, 1.5, 10.0, 3.0
WIDTH, GAP, BREAKDOWN = 0.15, 7.8, 10.0
AREA = SIDE**2
SLOPE = K / (24 * AREA)


def gaussian(z, width):
    return np.exp(-z**2 / (2 * width**2)) / (np.sqrt(2 * np.pi) * width)


def sheet_energy(length, thick=THICK, eps=EPS, offset=0.0):
    """Derived energy of a unit charge spread over a plane in the slab."""
    centred = length / 24 * ((1 - thick / length)**3 * (1 - 1 / eps) + 1 / eps)
    series = length - thick + thick / eps
    shift = offset**2 / 2 * (1 / (eps * length) - 1 / (eps**2 * series))
    return K / AREA * (centred + shift)


def poisson_sheet(vacuum_half_cells, eps, shift_cells):
    """Discretized periodic Poisson equation for the same charged plane."""
    step = THICK / 61
    n = 61 + 2 * vacuum_half_cells
    length = n * step
    z = (np.arange(n) - (n - 1) / 2) * step
    permittivity = np.where(abs(z) < THICK / 2, eps, 1.0)
    face = 2 / (1 / permittivity + 1 / np.roll(permittivity, -1))
    matrix = np.diag(face + np.roll(face, 1)) / step
    here = np.arange(n)
    following = (here + 1) % n
    matrix[here, following] -= face / step
    matrix[following, here] -= face / step
    source = np.full(n, -1.0 / n)
    source[n // 2 + shift_cells] += 1
    # The added constant matrix selects the solution of zero mean.
    potential = np.linalg.solve(matrix + 1.0, source) * K / AREA
    return length, step, z, potential, 0.5 * source @ potential


def periodic_energy(side, length, eps=EPS):
    """Energy of a 3D Gaussian charge, summed over lateral Fourier modes."""
    step = 0.0125
    n = round(length / (2 * step))
    z = (np.arange(n) + 0.5) * step
    permittivity = np.where(z < THICK / 2, eps, 1.0)
    charge = gaussian(z, WIDTH) * step
    charge *= 0.5 / charge.sum()
    face = 2 / (1 / permittivity[:-1] + 1 / permittivity[1:])
    displacement = np.cumsum(charge - 0.5 / n)[:-1]
    planar = 2 * step * np.sum(displacement**2 / face)
    top = int(4.5 / WIDTH * side / (2 * np.pi))
    square = np.arange(-top, top + 1)**2
    norms, counts = np.unique(square[:, None] + square[None, :],
                              return_counts=True)
    keep = (norms > 0) & (norms <= top**2)
    k2 = (2 * np.pi / side)**2 * norms[keep]
    weight = counts[keep] * np.exp(-k2 * WIDTH**2)
    # Quadratic form of the inverse tridiagonal matrix, by elimination
    # from mid-vacuum toward the defect; mirror symmetry halves the cell.
    link = np.concatenate(([0.0], face / step, [0.0]))[::-1]
    permittivity, charge = permittivity[::-1], charge[::-1]
    pivot = link[1] + k2 * permittivity[0] * step
    reduced = np.full(len(k2), charge[0])
    total = reduced**2 / pivot
    for i in range(1, n):
        ratio = link[i] / pivot
        reduced = charge[i] + ratio * reduced
        pivot = (link[i] + link[i + 1] + k2 * permittivity[i] * step
                 - link[i] * ratio)
        total += reduced**2 / pivot
    return K / (2 * side**2) * (planar + 2 * np.sum(weight * total))


def hartree_slab(length, removed):
    """Explicit electrons in three planes; the middle plane is the defect."""
    area, step = AREA / BOHR**2, 0.25
    n = round(length / step)
    z = (np.arange(n) - n // 2) * step
    ions, wells = np.zeros(n), np.zeros(n)
    for centre, depth in ((-8.0, 1.2), (0.0, 0.6), (8.0, 1.2)):
        ions += 2 * gaussian(z - centre, 0.8)
        wells -= depth * np.exp(-(z - centre)**2 / (2 * 1.2**2))
    wave = 2 * np.pi * np.fft.fftfreq(n, step)
    inverse = np.zeros(n)
    inverse[1:] = 4 * np.pi / (area * wave[1:]**2)

    def solve(density):
        return np.fft.ifft(np.fft.fft(density) * inverse).real

    occupation = np.array([2.0, 2.0, 2.0 - removed])
    electrons = ions.copy()
    for _ in range(300):
        potential = solve(ions - electrons)
        levels, orbitals = eigh_tridiagonal(
            1 / step**2 + wells - potential, np.full(n - 1, -0.5 / step**2),
            select="i", select_range=(0, 2))
        new = (orbitals**2 / step) @ occupation
        change = np.max(abs(new - electrons))
        if change < 1e-10:
            break
        electrons = electrons + 0.5 * (new - electrons)
    assert change < 1e-10
    energy = (occupation @ levels + step * new @ potential
              + 0.5 * step * (ions - new) @ solve(ions - new))
    return energy, levels[0]


# Decomposition of the planar energy for an arbitrary asymmetric charge.
n, box = 1200, 12.0
step = box / n
z = (np.arange(n) - n // 2) * step
rho = (0.9 * gaussian(z - 1, 0.3) - 0.5 * gaussian(z + 0.7, 0.2)
       + 0.8 * gaussian(z - 0.2, 0.4))
wave = 2 * np.pi * np.fft.fftfreq(n, step)
inverse = np.zeros(n)
inverse[1:] = 1 / wave[1:]**2
fourier = 0.5 * step * rho @ np.fft.ifft(np.fft.fft(rho) * inverse).real
q, p, second = [step * np.sum(rho * z**power) for power in range(3)]
open_part = -0.25 * step**2 * rho @ abs(z[:, None] - z[None, :]) @ rho
moments = q**2 * box / 24 + open_part + (q * second - p**2) / (2 * box)
assert abs(fourier - moments) < 1e-4

# Sheet energy for several permittivities, vacuums and defect depths.
worst_sheet = 0.0
for cells in (30, 100, 250):
    for eps in (1.0, EPS_ELECTRONIC, EPS):
        for shift in (0, 15, 29):
            length, step, z, potential, direct = poisson_sheet(cells, eps, shift)
            formula = sheet_energy(length, eps=eps, offset=shift * step)
            worst_sheet = max(worst_sheet, abs(direct / formula - 1))
assert worst_sheet < 2e-3

# Parabolic potential in the vacuum, measured from its middle.
length, step, z, potential, _ = poisson_sheet(100, EPS, 0)
distance = z[:100] + length / 2
parabola = K / AREA * (distance**2 - distance[0]**2) / (2 * length)
assert np.max(abs(potential[:100] - potential[0] - parabola)) < 1e-6

# Explicit electrons: fit a linear, a constant and an inverse-length term.
lengths = np.array([80.0, 120.0, 160.0])
charged = np.array([hartree_slab(length, 1) for length in lengths])
neutral = np.array([hartree_slab(length, 0) for length in lengths])
basis = np.column_stack((lengths, np.ones(3), 1 / lengths))
energy_slope, level_slope = (np.linalg.solve(basis, charged - neutral)[0]
                             * HARTREE / BOHR)
assert abs(energy_slope / SLOPE - 1) < 2e-3
assert abs(level_slope / (-2 * SLOPE) - 1) < 2e-3

# Isolated energy by image charges against cells growing in all directions.
isolated = K / (4 * np.pi * EPS) * (1 / (2 * np.sqrt(np.pi) * WIDTH)
                                    + np.log((EPS + 1) / 2) / THICK)
cubes = np.array([40.0, 50.0, 60.0, 80.0])
cube_energies = np.array([periodic_energy(side, side) for side in cubes])
extrapolated = np.polyfit(1 / cubes, cube_energies, 3)[-1]
assert abs(extrapolated - isolated) < 3e-3

# Vacuum series at fixed area.
vacuums = np.array([1.0, 2.0, 4.0, 8.0, 16.0])
energies = np.array([periodic_energy(SIDE, THICK + v) for v in vacuums])
errors = energies - isolated
predicted_rise = sheet_energy(THICK + 16) - sheet_energy(THICK + 8)
assert abs(energies[-1] - energies[-2] - predicted_rise) < 1e-3


def error_model(vacuum):
    return errors[-1] + sheet_energy(THICK + vacuum) - sheet_energy(THICK + 16)


crossing = brentq(error_model, 0.1, 16)
grid_vacuum = round(crossing / 0.025) * 0.025
crossing_error = periodic_energy(SIDE, THICK + grid_vacuum) - isolated
assert abs(crossing_error) < 0.02
offset_length = 3 * THICK * (1 - 1 / EPS)
constant_left = errors[-1] - SLOPE * (THICK + 16)

# Sizes of neglected effects.
vacuum_field = K / (2 * AREA)
oxide_field = vacuum_field / EPS
bending = oxide_field * THICK / 2
edge_effect = (sheet_energy(THICK + 8, thick=THICK + 0.1)
               - sheet_energy(THICK + 8))
screening_effect = (sheet_energy(THICK + 8, eps=EPS_ELECTRONIC)
                    - sheet_energy(THICK + 8))
expansion, heating = 1e-5, 1000.0
thermal_change = (1 + expansion * heating)**-2 - 1
binding = 3.0
kinetic = constants.hbar**2 / (2 * constants.m_e * constants.e) * 1e18


def vacuum_level(vacuum, points=600):
    """Lowest electron level from the surface, centred charge; hard walls."""
    spacing = vacuum / (points + 1)
    x = (np.arange(points) + 1) * spacing - vacuum / 2
    well = K / (2 * AREA * (THICK + vacuum)) * (x**2 - vacuum**2 / 4)
    return eigh_tridiagonal(well + 2 * kinetic / spacing**2,
                            np.full(points - 1, -kinetic / spacing**2),
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


spill = brentq(lambda vacuum: vacuum_level(vacuum) + binding, 1, 20)

print(f"lateral side: {SIDE:.2f} nm; area: {AREA:.4f} nm^2")
print(f"slab thickness: {THICK:.2f} nm; Gaussian width: {WIDTH:.2f} nm")
print(f"rough static / electronic permittivity: {EPS:.0f} / {EPS_ELECTRONIC:.0f}")
print(f"e/eps0: {K:.4f} V nm")
print(f"limiting slope, charge +1: {SLOPE:.4f} eV/nm")
print(f"limiting slope, charge +2: {4 * SLOPE:.4f} eV/nm")
print(f"length offset 3d(1-1/eps): {offset_length:.3f} nm")
print(f"planar energy, Fourier: {fourier:.6f} (reduced units)")
print(f"planar energy, moments: {moments:.6f} (reduced units)")
print(f"largest relative sheet-formula deviation: {worst_sheet:.1e}")
print(f"Hartree slab, total-energy slope: {energy_slope:.4f} eV/nm")
print(f"Hartree slab, band-level slope: {level_slope:.4f} eV/nm")
print(f"slope with charged-cell reference: {energy_slope + level_slope:.4f} eV/nm")
print(f"isolated model energy, images: {isolated:.4f} eV")
print(f"isolated model energy, extrapolated: {extrapolated:.4f} eV")
for v, energy, error in zip(vacuums, energies, errors):
    print(f"vacuum {v:.0f} nm: sheet {sheet_energy(THICK + v):.4f}, "
          f"full {energy:.4f}, error {error:+.4f} eV")
print(f"rise from 8 to 16 nm, full model: {energies[-1] - energies[-2]:.4f} eV")
print(f"rise from 8 to 16 nm, sheet formula: {predicted_rise:.4f} eV")
print(f"vacuum where error crosses zero, sheet estimate: {crossing:.2f} nm")
print(f"direct error at {grid_vacuum:.3f} nm vacuum: {crossing_error:+.4f} eV")
print(f"error left at 16 nm without linear term: {constant_left:+.4f} eV")
for side, energy in zip(cubes, cube_energies):
    print(f"cubic cell {side:.0f} nm: error {energy - isolated:+.4f} eV")
print(f"largest planar vacuum field: {10 * vacuum_field:.1f} MV/cm")
print(f"largest planar oxide field, centred sheet, static screening: {10 * oxide_field:.2f} MV/cm")
print(f"rough oxide breakdown field: {BREAKDOWN:.0f} MV/cm")
print(f"largest band bending, centred sheet, static screening: {bending:.3f} eV")
print(f"largest band bending, centred sheet, electronic screening: {bending * EPS / EPS_ELECTRONIC:.3f} eV")
print(f"rough band gap: {GAP:.1f} eV")
print(f"band-to-band tunnelling distance at largest planar oxide field, centred sheet, static screening: {GAP / oxide_field:.1f} nm")
print(f"0.1 nm thicker dielectric at the same L, initially 8 nm vacuum: {edge_effect:+.3f} eV")
print(f"electronic screening, sheet energy, 8 nm vacuum: {screening_effect:+.3f} eV")
print(f"rough linear expansion: {expansion:.0e} 1/K; heating: {heating:.0f} K")
print(f"slope change on heating: {100 * thermal_change:.2f} percent")
print(f"chosen electron binding, charge -1: {binding:.1f} eV")
print(f"vacuum at onset of electron spill, centred charge: {spill:.2f} nm")
print("no test failed")
```

It prints:

```
lateral side: 1.26 nm; area: 1.5876 nm^2
slab thickness: 1.50 nm; Gaussian width: 0.15 nm
rough static / electronic permittivity: 10 / 3
e/eps0: 18.0951 V nm
limiting slope, charge +1: 0.4749 eV/nm
limiting slope, charge +2: 1.8996 eV/nm
length offset 3d(1-1/eps): 4.050 nm
planar energy, Fourier: 0.793694 (reduced units)
planar energy, moments: 0.793702 (reduced units)
largest relative sheet-formula deviation: 2.6e-04
Hartree slab, total-energy slope: 0.4749 eV/nm
Hartree slab, band-level slope: -0.9497 eV/nm
slope with charged-cell reference: -0.4749 eV/nm
isolated model energy, images: 0.4345 eV
isolated model energy, extrapolated: 0.4342 eV
vacuum 1 nm: sheet 0.1871, full 0.2404, error -0.1940 eV
vacuum 2 nm: sheet 0.4453, full 0.4972, error +0.0628 eV
vacuum 4 nm: sheet 1.1655, full 1.2160, error +0.7816 eV
vacuum 8 nm: sheet 2.8760, full 2.9255, error +2.4910 eV
vacuum 16 nm: sheet 6.5477, full 6.5966, error +6.1621 eV
rise from 8 to 16 nm, full model: 3.6711 eV
rise from 8 to 16 nm, sheet formula: 3.6717 eV
vacuum where error crosses zero, sheet estimate: 1.80 nm
direct error at 1.800 nm vacuum: +0.0032 eV
error left at 16 nm without linear term: -2.1488 eV
cubic cell 40 nm: error -0.0371 eV
cubic cell 50 nm: error -0.0314 eV
cubic cell 60 nm: error -0.0272 eV
cubic cell 80 nm: error -0.0215 eV
largest planar vacuum field: 57.0 MV/cm
largest planar oxide field, centred sheet, static screening: 5.70 MV/cm
rough oxide breakdown field: 10 MV/cm
largest band bending, centred sheet, static screening: 0.427 eV
largest band bending, centred sheet, electronic screening: 1.425 eV
rough band gap: 7.8 eV
band-to-band tunnelling distance at largest planar oxide field, centred sheet, static screening: 13.7 nm
0.1 nm thicker dielectric at the same L, initially 8 nm vacuum: -0.090 eV
electronic screening, sheet energy, 8 nm vacuum: +0.424 eV
rough linear expansion: 1e-05 1/K; heating: 1000 K
slope change on heating: -1.97 percent
chosen electron binding, charge -1: 3.0 eV
vacuum at onset of electron spill, centred charge: 3.28 nm
no test failed
```
